# Steady atomic density with linear wall loss and quadratic volume recombination: a numerical check

```python
"""Steady density of atoms with constant production and two kinds of loss.

Result under test: dn/dt = G - nu*n - beta*n^2 has the steady density
    n = 2 G / (nu + S),   S = sqrt(nu^2 + 4 beta G),
which goes from G/nu to sqrt(G/beta) around G_c = nu^2/beta.
n: atom density (cm^-3); G: production of atoms (cm^-3 s^-1);
nu: wall loss frequency (s^-1); beta = 2*k3*N (cm^3/s), where k3 is the
three-body coefficient per recombination event and N the gas density.
The local exponent is d ln n/d ln G = 1/(1+f), f = volume share of loss.
Example: N atoms in N2 in a long silica tube, rough typical parameters.
Lengths are in cm throughout.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import j0, jn_zeros

# Inputs; material coefficients are rough typical values.
pressure_torr = 10.0
wall_temp = 300.0
radius = 2.0
length = 100.0
gamma = 5e-5                 # wall loss probability per impact
k3_300 = 4e-33               # cm^6/s, per recombination event
k3_temp = 500.0              # K, k3 proportional to exp(k3_temp/T)
diffusion = 200.0 / pressure_torr       # cm^2/s
heat_conductivity = 2.6e-4   # W/(cm K)
energy_per_atom = 50.0       # eV of input power per atom produced
flow_sccm = 50.0
atom_mass = 14.007 * const.atomic_mass

gas_density = pressure_torr * const.torr / (const.k * wall_temp) * 1e-6
mean_speed = 100 * np.sqrt(8 * const.k * wall_temp / (np.pi * atom_mass))
wall_speed = gamma * mean_speed / 4
nu = 2 * wall_speed / radius
beta = 2 * k3_300 * gas_density
n_c = nu / beta
G_c = nu**2 / beta


def steady_density(G, linear=nu, quadratic=beta):
    return 2 * G / (linear + np.sqrt(linear**2 + 4 * quadratic * G))


def balance_root(G):
    """Steady density by bracketing the balance, without the formula."""
    return brentq(lambda n: G - nu * n - beta * n**2, 0, 1.01 * G / nu,
                  xtol=1e-3, rtol=1e-14)


def log_slope(function, G, step=1e-3):
    high, low = function(G * np.exp(step)), function(G * np.exp(-step))
    return np.log(high / low) / (2 * step)


# One-way Maxwellian flux by quadrature, speeds in units of sqrt(kT/m).
thermal = 100 * np.sqrt(const.k * wall_temp / atom_mass)
one_way = quad(lambda v: v * np.exp(-v*v/2) / np.sqrt(2*np.pi), 0, 12)[0]
assert np.isclose(one_way * thermal, mean_speed / 4, rtol=1e-8)

# Steady formula, limits, exponent and special points.
rates = np.array([1e13, 1e14, 1e15, 1e16])
for G in rates:
    root = balance_root(G)
    share = beta * root**2 / G
    assert np.isclose(root, steady_density(G), rtol=1e-10)
    assert np.isclose(log_slope(balance_root, G), 1/(1+share), rtol=1e-5)
assert np.isclose(balance_root(1e-6*G_c), 1e-6*G_c/nu, rtol=2e-6)
assert np.isclose(balance_root(1e8*G_c), np.sqrt(1e8*G_c/beta), rtol=1e-4)
assert np.isclose(log_slope(balance_root, 0.75*G_c), 0.75, rtol=1e-5)
y_cross = balance_root(G_c) / n_c
assert np.isclose(y_cross, (np.sqrt(5)-1)/2, rtol=1e-10)
assert np.isclose(balance_root(2*G_c), n_c, rtol=1e-10)

# Edges where each limiting law is ten percent too high.
g_linear = brentq(lambda g: g*G_c/nu/balance_root(g*G_c) - 1.1, 1e-4, 10)
g_root = brentq(lambda g: np.sqrt(g*G_c/beta)/balance_root(g*G_c) - 1.1,
                1, 1e4)
y_root = 1 / (1.1**2 - 1)
assert np.isclose(g_linear, 0.1 + 0.1**2, rtol=1e-8)
assert np.isclose(g_root, y_root + y_root**2, rtol=1e-8)


# Time integration from separate reactions and their atom changes.
def evolve(G, start, duration):
    def change(_, state):
        n = state[0]
        reactions = [(2, G/2), (-2, k3_300*gas_density*n*n), (-1, nu*n)]
        return [sum(atoms * events for atoms, events in reactions)]
    result = solve_ivp(change, (0, duration), [start], method="DOP853",
                       rtol=1e-11, atol=10.0)
    assert result.success
    return result.y[0, -1]


for G in rates:
    target = steady_density(G)
    S = np.sqrt(nu**2 + 4*beta*G)
    for start in (0.0, 3*target):
        assert np.isclose(evolve(G, start, 30/S), target, rtol=1e-7)
    begin = 1e-4 * target
    end = evolve(G, target + begin, 1/S) - target
    assert np.isclose(np.log(begin/end) * S, S, rtol=1e-3)


# Transport with reaction: Newton solution on a grid.
def solve_transport(operator, source, linear, quadratic, guess):
    n = np.full(len(source), float(guess))
    for _ in range(40):
        residual = operator @ n + source - linear*n - quadratic*n*n
        jacobian = operator - np.diag(linear + 2*quadratic*n)
        step = np.linalg.solve(jacobian, -residual)
        n += step
        if np.max(np.abs(step)) < 1e-9 * np.max(np.abs(n)):
            return n
    raise RuntimeError("transport solution did not converge")


def radial_operator(coefficient, surface_speed, cells=160):
    h = radius / cells
    faces = np.linspace(0, radius, cells + 1)
    volume = (faces[1:]**2 - faces[:-1]**2) / 2
    matrix = np.zeros((cells, cells))
    for i in range(cells - 1):
        link = coefficient * faces[i+1] / h
        matrix[i, i] -= link / volume[i]
        matrix[i, i+1] += link / volume[i]
        matrix[i+1, i+1] -= link / volume[i+1]
        matrix[i+1, i] += link / volume[i+1]
    wall_link = radius / (1/surface_speed + h/(2*coefficient))
    matrix[-1, -1] -= wall_link / volume[-1]
    return matrix, volume / volume.sum(), (faces[1:] + faces[:-1]) / 2


radial, weight, r_mid = radial_operator(diffusion, wall_speed)
flat = np.ones(len(weight))
lifetime = weight @ np.linalg.solve(-radial, flat)
mixing_time = radius**2 / (8*diffusion)
assert np.isclose(lifetime, 1/nu + mixing_time, rtol=1e-4)
peaked = j0(jn_zeros(0, 1)[0] * r_mid / radius)
peaked /= weight @ peaked
radial_shift = {}
for name, shape in (("uniform", flat), ("peaked", peaked)):
    shifts = []
    for G in rates:
        guess = steady_density(G)
        profile = solve_transport(radial, G*shape, 0, beta, guess)
        shifts.append(weight @ profile / guess - 1)
    radial_shift[name] = np.array(shifts)
    assert np.max(np.abs(shifts)) < 0.05

# Axial flow and diffusion with perfectly absorbing ends (worst case).
loschmidt = const.atm / (const.k * 273.15) * 1e-6
flow_speed = flow_sccm*loschmidt/60 / (gas_density*np.pi*radius**2)
intervals = 400
h = length / intervals
size = intervals - 1
axial = (np.diag(np.full(size, -2*diffusion/h**2))
         + np.diag(np.full(size-1, diffusion/h**2 - flow_speed/(2*h)), 1)
         + np.diag(np.full(size-1, diffusion/h**2 + flow_speed/(2*h)), -1))
middle_loss, mean_loss = [], []
for G in rates:
    guess = steady_density(G)
    profile = solve_transport(axial, np.full(size, G), nu, beta, guess)
    middle_loss.append(1 - profile[size//2]/guess)
    mean_loss.append(1 - profile.sum()*h/length/guess)
assert max(middle_loss) < 0.01

# Mean heating if all input power is conducted radially to the wall.
thermal_matrix, _, _ = radial_operator(heat_conductivity, 1e6)
unit_rise = weight @ np.linalg.solve(-thermal_matrix, flat)
assert np.isclose(unit_rise, radius**2/(8*heat_conductivity), rtol=1e-4)


def power_density(G):
    return G * energy_per_atom * const.e


def mean_temperature(G):
    return wall_temp + power_density(G)*radius**2/(8*heat_conductivity)


def heated_density(G):
    """Fixed pressure and uniform atom fraction, wall kept cold.

    Recombination is evaluated at the mean temperature, not averaged over
    the temperature profile. Under strong heating this makes the density
    and its exponent far too high.
    """
    T = mean_temperature(G)
    k3_ratio = np.exp(k3_temp*(1/T - 1/wall_temp))
    return steady_density(G, nu*T/wall_temp, beta*k3_ratio*wall_temp/T)


G_op = 1e15
n_op = steady_density(G_op)
S_op = np.sqrt(nu**2 + 4*beta*G_op)
assert abs(heated_density(G_op)/n_op - 1) < 0.10
nu_active = 10 * nu
n_active = steady_density(G_op, nu_active)
share_active = beta*n_active**2/G_op

print(f"Pressure {pressure_torr:.0f} Torr; wall {wall_temp:.0f} K")
print(f"Tube radius {radius:.0f} cm; length {length:.0f} cm")
print(f"Rough wall loss probability {gamma:.1e}")
print(f"Rough k3 at 300 K {k3_300:.1e} cm^6/s per event")
print(f"Rough k3 temperature parameter {k3_temp:.0f} K")
print(f"Rough diffusion coefficient {diffusion:.0f} cm^2/s")
print(f"Rough heat conductivity {heat_conductivity:.1e} W/(cm K)")
print(f"Rough energy cost {energy_per_atom:.0f} eV per atom")
print(f"Gas density N {gas_density:.3e} cm^-3")
print(f"Mean atom speed {mean_speed:.3e} cm/s")
print(f"Wall loss speed s {wall_speed:.4f} cm/s")
print(f"Wall frequency nu {nu:.4f} s^-1")
print(f"Quadratic coefficient beta {beta:.3e} cm^3/s")
print(f"Crossover density n_c {n_c:.3e} cm^-3")
print(f"Crossover production G_c {G_c:.3e} cm^-3 s^-1")
print(f"Density at G_c: {y_cross:.4f} n_c")
print(f"Linear law 10% high at G/G_c = {g_linear:.3f}")
print(f"Root law 10% high at G/G_c = {g_root:.2f}")
print(f"Ratio of these production rates {g_root/g_linear:.0f}")
print(f"Operating G {G_op:.1e} cm^-3 s^-1; G/G_c {G_op/G_c:.3f}")
print(f"  nu^2 {nu**2:.4f} s^-2; 4 beta G {4*beta*G_op:.3f} s^-2")
print(f"  S {S_op:.4f} s^-1; n {n_op:.3e} cm^-3")
print(f"  wall loss {nu*n_op:.3e} cm^-3 s^-1")
print(f"  volume loss {beta*n_op**2:.3e} cm^-3 s^-1")
print("G (cm^-3 s^-1): n, G/nu, sqrt(G/beta) (cm^-3)")
for G in rates:
    print(f"  {G:.0e}: {steady_density(G):.3e}, {G/nu:.3e}, "
          f"{np.sqrt(G/beta):.3e}")
print("G (cm^-3 s^-1): volume share, exponent, 1/S (s), n/N (%)")
for G in rates:
    n = steady_density(G)
    print(f"  {G:.0e}: {beta*n*n/G:.3f}, {log_slope(balance_root, G):.3f}, "
          f"{1/np.sqrt(nu**2+4*beta*G):.3f}, {100*n/gas_density:.4f}")
print(f"Radial mixing time R^2/(8D) {mixing_time:.4f} s; "
      f"1/nu {1/nu:.3f} s")
print("G: radial change of mean n (%), uniform / peaked source")
for i, G in enumerate(rates):
    print(f"  {G:.0e}: {100*radial_shift['uniform'][i]:+.2f} / "
          f"{100*radial_shift['peaked'][i]:+.2f}")
print(f"Flow {flow_sccm:.0f} sccm; gas speed {flow_speed:.2f} cm/s")
print("G: density deficit from flow and ends (%), middle / tube mean")
for i, G in enumerate(rates):
    print(f"  {G:.0e}: {100*middle_loss[i]:.3f} / {100*mean_loss[i]:.2f}")
print("G: power (mW/cm^3), mean T (K), then n change (%) and heated exponent from mean T (both far too high in last row)")
for G in rates:
    change = 100*(heated_density(G)/steady_density(G) - 1)
    print(f"  {G:.0e}: {1000*power_density(G):.3f}, "
          f"{mean_temperature(G):.1f}, {change:+.2f}, "
          f"{log_slope(heated_density, G):.3f}")
print(f"Tenfold gamma, ideal radial mixing: G_c {nu_active**2/beta:.3e} cm^-3 s^-1")
print(f"  at operating G: n {n_active:.3e} cm^-3, "
      f"exponent {1/(1+share_active):.3f}")
print("PASS")
```

It prints:

```
Pressure 10 Torr; wall 300 K
Tube radius 2 cm; length 100 cm
Rough wall loss probability 5.0e-05
Rough k3 at 300 K 4.0e-33 cm^6/s per event
Rough k3 temperature parameter 500 K
Rough diffusion coefficient 20 cm^2/s
Rough heat conductivity 2.6e-04 W/(cm K)
Rough energy cost 50 eV per atom
Gas density N 3.219e+17 cm^-3
Mean atom speed 6.734e+04 cm/s
Wall loss speed s 0.8418 cm/s
Wall frequency nu 0.8418 s^-1
Quadratic coefficient beta 2.575e-15 cm^3/s
Crossover density n_c 3.269e+14 cm^-3
Crossover production G_c 2.752e+14 cm^-3 s^-1
Density at G_c: 0.6180 n_c
Linear law 10% high at G/G_c = 0.110
Root law 10% high at G/G_c = 27.44
Ratio of these production rates 249
Operating G 1.0e+15 cm^-3 s^-1; G/G_c 3.634
  nu^2 0.7085 s^-2; 4 beta G 10.300 s^-2
  S 3.3180 s^-1; n 4.808e+14 cm^-3
  wall loss 4.047e+14 cm^-3 s^-1
  volume loss 5.953e+14 cm^-3 s^-1
G (cm^-3 s^-1): n, G/nu, sqrt(G/beta) (cm^-3)
  1e+13: 1.148e+13, 1.188e+13, 6.232e+13
  1e+14: 9.258e+13, 1.188e+14, 1.971e+14
  1e+15: 4.808e+14, 1.188e+15, 6.232e+14
  1e+16: 1.814e+15, 1.188e+16, 1.971e+15
G (cm^-3 s^-1): volume share, exponent, 1/S (s), n/N (%)
  1e+13: 0.034, 0.967, 1.110, 0.0036
  1e+14: 0.221, 0.819, 0.758, 0.0288
  1e+15: 0.595, 0.627, 0.301, 0.1494
  1e+16: 0.847, 0.541, 0.098, 0.5635
Radial mixing time R^2/(8D) 0.0250 s; 1/nu 1.188 s
G: radial change of mean n (%), uniform / peaked source
  1e+13: +1.96 / +2.74
  1e+14: +1.32 / +1.96
  1e+15: +0.51 / +0.96
  1e+16: +0.15 / +0.41
Flow 50 sccm; gas speed 5.54 cm/s
G: density deficit from flow and ends (%), middle / tube mean
  1e+13: 0.325 / 11.35
  1e+14: 0.053 / 9.27
  1e+15: 0.000 / 5.65
  1e+16: 0.000 / 3.15
G: power (mW/cm^3), mean T (K), then n change (%) and heated exponent from mean T (both far too high in last row)
  1e+13: 0.080, 300.2, -0.04, 0.967
  1e+14: 0.801, 301.5, -0.08, 0.821
  1e+15: 8.011, 315.4, +3.53, 0.673
  1e+16: 80.109, 454.1, +44.67, 0.817
Tenfold gamma, ideal radial mixing: G_c 2.752e+16 cm^-3 s^-1
  at operating G: n 1.148e+14 cm^-3, exponent 0.967
PASS
```
